\section*{Recoverable Energy and Efficiency of an Idealised Antiferroelectric Loop}

\section*{Problem}

An antiferroelectric film between two metal electrodes is charged from zero field to a peak field $E_m$ and discharged back to zero. Its displacement $D$ follows an idealised loop:

\begin{itemize}
\item On charging, $D=\varepsilon E$ until the field reaches $E_F=2.5$ MV/cm. There $D$ jumps up by $P=30\ \mu$C/cm$^2$ at fixed field, and then follows $D=\varepsilon E+P$ up to $E_m=3.5$ MV/cm.
\item On discharging, $D=\varepsilon E+P$ until the field has fallen to $E_B=1.5$ MV/cm. There $D$ drops by $P$ at fixed field and returns to zero along $D=\varepsilon E$.
\end{itemize}

The background permittivity is $\varepsilon=\varepsilon_0\varepsilon_r$ with $\varepsilon_r=30$, the vacuum contribution included.

\begin{enumerate}
\item[(a)] Find the energy density supplied, the recoverable energy density, the loss and the efficiency.
\item[(b)] Why does $\tfrac12 D_mE_m$, with $D_m$ the peak displacement, not give the recoverable energy?
\item[(c)] How does the efficiency depend on the peak field, and what happens if $E_m<E_F$?
\item[(d)] The charged film is 10 nm thick, has an area of $10^{-4}$ cm$^2$, and is discharged through a 1000 $\Omega$ resistor. Describe the discharge and find the heat delivered to the resistor.
\item[(e)] Suppose the switching fields vary from grain to grain with a standard deviation of 0.5 MV/cm. How do the results change?
\item[(f)] Estimate the main effects that the ideal loop leaves out in a real film.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Energies and efficiency}

Let the film have thickness $d$ and electrode area $A$. The voltage is $V=Ed$, and the free charge on an electrode is $Q=AD$. Moving a charge $dQ$ through the external circuit takes the work
\begin{equation}
V\,dQ=(Ed)(A\,dD)=(Ad)\,E\,dD .
\end{equation}
Since $Ad$ is the volume of the film, the work per volume is $E\,dD$. The variable is $D$, not the polarisation alone, because the circuit handles the full free charge.

The charging leg has three parts. On the two smooth parts $dD=\varepsilon\,dE$; during the jump $E$ stays at $E_F$ while $D$ grows by $P$. Hence
\begin{align}
W_{\rm in}&=\int_0^{E_F}\varepsilon E\,dE+E_FP+\int_{E_F}^{E_m}\varepsilon E\,dE\nonumber\\
&=\tfrac12\varepsilon E_F^2+PE_F+\tfrac12\varepsilon\left(E_m^2-E_F^2\right)\nonumber\\
&=\tfrac12\varepsilon E_m^2+PE_F .
\end{align}
The terms in $E_F^2$ cancel because both branches have the same slope $\varepsilon$.

On discharge $D$ decreases, so $E\,dD$ is negative: the film does work on the circuit. The recoverable energy density is the integral with its sign reversed,
\begin{align}
W_{\rm rec}&=-\int_{\rm discharge}E\,dD\nonumber\\
&=\tfrac12\varepsilon\left(E_m^2-E_B^2\right)+PE_B+\tfrac12\varepsilon E_B^2\nonumber\\
&=\tfrac12\varepsilon E_m^2+PE_B .
\end{align}
The background returns all that it took. The jump charge $P$ is taken in at the high field $E_F$ and given back at the lower field $E_B$, and this is the whole loss of the model:
\begin{equation}
W_{\rm loss}=W_{\rm in}-W_{\rm rec}=P(E_F-E_B).
\end{equation}
It is the area of the loop, a parallelogram with vertical sides of length $P$ a distance $E_F-E_B$ apart. After a full cycle the film is back in its initial state, so at constant temperature this energy has left it as heat. The efficiency is
\begin{equation}
\eta=\frac{W_{\rm rec}}{W_{\rm in}}
=\frac{\tfrac12\varepsilon E_m^2+PE_B}{\tfrac12\varepsilon E_m^2+PE_F}.
\end{equation}
These results require $0<E_B<E_F<E_m$.

The units of the problem fit together without conversion factors:
\begin{equation}
1\ \frac{\rm MV}{\rm cm}\times1\ \frac{\mu\rm C}{\rm cm^2}
=10^6\,\frac{\rm V}{\rm cm}\times10^{-6}\,\frac{\rm C}{\rm cm^2}
=1\ \frac{\rm J}{\rm cm^3}.
\end{equation}
In them $\varepsilon_0=0.08854$ and $\varepsilon=30\times0.08854=2.656$, both in $(\mu$C/cm$^2)/($MV/cm$)$. The three contributions are
\begin{align}
\tfrac12\varepsilon E_m^2&=\tfrac12(2.656)(3.5)^2=16.27\ {\rm J/cm^3},\\
PE_B&=30\times1.5=45.00\ {\rm J/cm^3},\\
PE_F&=30\times2.5=75.00\ {\rm J/cm^3}.
\end{align}
Therefore
\begin{align}
W_{\rm rec}&=16.27+45.00=61.27\ {\rm J/cm^3},\\
W_{\rm in}&=16.27+75.00=91.27\ {\rm J/cm^3},\\
W_{\rm loss}&=30\times(2.5-1.5)=30.00\ {\rm J/cm^3},\\
\eta&=61.27/91.27=67.1\,\% .
\end{align}
The recoverable energy is about 61 J/cm$^3$, or 17.0 Wh per litre of film. Electrodes and substrate are not counted in that volume. A 10 nm film stores 61.3 $\mu$J per cm$^2$ of electrode.

As a numerical test, the field was stepped through the cycle in increments of 0.001 MV/cm and $E\,\Delta D$ was summed. This gave 61.28 J/cm$^3$ returned and 91.25 J/cm$^3$ supplied. The differences from the formulas are below $P$ times one field step, 0.03 J/cm$^3$, as expected when a jump is located only to within a step.

Two conventions matter when such numbers are compared. If the polarisation $D-\varepsilon_0E$ is integrated instead of $D$, both energies lose the vacuum part $\tfrac12\varepsilon_0E_m^2=0.54$ J/cm$^3$, which is under 1\,\% of $W_{\rm rec}$. If the film is driven through a symmetric bipolar cycle, the negative half repeats the positive half with $E$ and $D$ both reversed. The product $E\,dD$ is unchanged, so each energy doubles and $\eta$ stays the same.

\subsection*{(b) Why the triangle formula fails}

The peak displacement is
\begin{equation}
D_m=\varepsilon E_m+P=2.656\times3.5+30=39.30\ \mu{\rm C/cm^2},
\end{equation}
so that $\tfrac12D_mE_m=68.77$ J/cm$^3$. This is the area of a triangle, and it would be the stored energy if the discharge followed a straight line from $(E_m,D_m)$ to the origin. The recoverable energy is the area between the actual discharge branch and the $D$ axis. Inserting $D_m$ shows the difference:
\begin{equation}
\tfrac12D_mE_m-W_{\rm rec}
=\tfrac12\varepsilon E_m^2+\tfrac12PE_m-\tfrac12\varepsilon E_m^2-PE_B
=P\left(\tfrac12E_m-E_B\right).
\end{equation}
Here it is $30\times(1.75-1.5)=7.5$ J/cm$^3$. The triangle assigns the jump charge an average field of $E_m/2$, while that charge really comes back at $E_B$. The error changes sign at $E_B=E_m/2$, so the triangle is not even a bound.

\subsection*{(c) Dependence on the peak field}

With $P$, $E_F$ and $E_B$ held fixed, write the efficiency as
\begin{equation}
\eta=1-\frac{P(E_F-E_B)}{\tfrac12\varepsilon E_m^2+PE_F}\qquad(E_m>E_F).
\end{equation}
The loss does not depend on $E_m$, while the supplied energy grows with it, so $\eta$ rises with the peak field. Just above the upward jump, $E_m\to E_F$, the background term is $\tfrac12(2.656)(2.5)^2=8.30$ J/cm$^3$ and
\begin{equation}
\eta\to\frac{8.30+45.00}{8.30+75.00}=64.0\,\% .
\end{equation}
Going on to 3.5 MV/cm thus gains about three percentage points. If the background were negligible, the efficiency would be $E_B/E_F=60\,\%$, the ratio of the fields at which the jump charge is returned and supplied.

If $E_m<E_F$, the film never switches. It is then a linear capacitor with $W_{\rm rec}=W_{\rm in}=\tfrac12\varepsilon E_m^2$ and $\eta=1$ within the model. The perfect efficiency comes with little energy: at 2.0 MV/cm the film stores 5.31 J/cm$^3$. Efficiency by itself is therefore a poor figure of merit.

The position of $E_B$ also matters. As $E_B\to0$ the jump charge returns at vanishing voltage, and only the background energy is recovered. If $E_B$ is negative, the film is still polarised at zero field. The formula for $W_{\rm rec}$ then no longer applies, because the jump charge does not come back during the discharge.

\subsection*{(d) Discharge through a resistor}

The current leaving the film is $I=-A\,dD/dt$, and it equals $V/R=Ed/R$. Hence
\begin{equation}
A\frac{dD}{dt}=-\frac{Ed}{R}.
\end{equation}
The heat produced in the resistor is
\begin{equation}
\int I^2R\,dt=\int VI\,dt=\int(Ed)(-A\,dD)=Ad\,W_{\rm rec},
\end{equation}
which gives the word ``recoverable'' its operational meaning. The value of $R$ sets the duration and drops out of the energy.

The discharge has three stages. On the polarised branch $dD=\varepsilon\,dE$, so the equation becomes
\begin{equation}
\frac{dE}{dt}=-\frac{E}{\tau},\qquad \tau=\frac{\varepsilon AR}{d},
\end{equation}
and the field decays exponentially from $E_m$ to $E_B$. Then the field stays at $E_B$ while the jump charge $PA$ flows out at the constant current $E_Bd/R$. This plateau lasts
\begin{equation}
t_p=\frac{PA}{E_Bd/R}=\frac{PAR}{E_Bd}.
\end{equation}
Finally the field decays exponentially from $E_B$ to zero with the same $\tau$.

For the given film $d=10^{-6}$ cm, so the plateau voltage is $1.5\times10^6\times10^{-6}=1.50$ V and the current is 1.5 mA. The jump charge is $30\times10^{-6}\times10^{-4}=3\times10^{-9}$ C, which gives
\begin{equation}
t_p=\frac{3\times10^{-9}\ {\rm C}}{1.5\times10^{-3}\ {\rm A}}=2.0\ \mu{\rm s}.
\end{equation}
With $\varepsilon=2.656\times10^{-12}$ F/cm the time constant is $\tau=2.656\times10^{-12}\times10^{-4}\times1000/10^{-6}$ s $=0.266\ \mu$s, and the first stage lasts $\tau\ln(3.5/1.5)=0.225\ \mu$s, so the plateau takes up most of the discharge. The film volume is $10^{-10}$ cm$^3$, so the resistor receives $61.27\times10^{-10}$ J $=6.13$ nJ. Integrating the discharge equation in time gave a plateau of 2.000 $\mu$s and a heat of 61.27 J per cm$^3$ of film, in agreement with both formulas.

The plateau assumes that the film can switch back as fast as the resistor draws charge. If the load resistance is so small that the film lags behind, the voltage falls below $E_Bd$ before the jump charge has left. That charge is then delivered at a lower voltage, and less energy is recovered.

\subsection*{(e) A spread of switching fields}

Let each grain jump up at its own field $E_u$ and down at $E_u-\Delta$, with the same width $\Delta=E_F-E_B=1.0$ MV/cm for all grains. Every grain sees the applied field, and interactions between grains are neglected. Let $f(E_u)$ be the fraction of the jump charge per unit of switching field, a Gaussian with mean $E_F$ and standard deviation $\sigma$.

A grain contributes to repeated cycling if it switches both ways. It must switch up before the peak, $E_u<E_m$, and down before zero field, $E_u>\Delta$. A grain with $E_u<\Delta$ becomes polarised in the first cycle and then stays so. The sum over grains is
\begin{equation}
W_{\rm rec}=\tfrac12\varepsilon E_m^2+P\int_\Delta^{E_m}(E_u-\Delta)\,f(E_u)\,dE_u .
\end{equation}
If practically all grains lie between the limits, the integral is the mean downward field $E_B$, and the sharp-loop result survives. A slanted loop thus has the same recoverable energy as a vertical one with the same mean fields. A simulated population with $\sigma=0.15$ MV/cm confirmed this: it returned 61.27 J/cm$^3$.

For a broader distribution, substitute $E_u=E_F+\sigma x$. The limits become
\begin{equation}
\alpha=\frac{\Delta-E_F}{\sigma}=\frac{1.0-2.5}{0.5}=-3,\qquad
\beta=\frac{E_m-E_F}{\sigma}=\frac{3.5-2.5}{0.5}=2 .
\end{equation}
Let $\varphi(x)$ be the standard normal density and $\Phi(x)$ its integral from $-\infty$. Since $E_u-\Delta=E_B+\sigma x$ and $x\varphi=-\varphi'$,
\begin{align}
\int_\alpha^\beta(E_B+\sigma x)\,\varphi(x)\,dx
&=E_B\,q+\sigma\left[\varphi(\alpha)-\varphi(\beta)\right],\\
q&=\Phi(\beta)-\Phi(\alpha)=0.9759 .
\end{align}
Here $q$ is the fraction of grains that cycle. With $\varphi(-3)=0.0044$ and $\varphi(2)=0.0540$,
\begin{align}
W_{\rm rec}&=16.27+30\left[1.5\times0.9759+0.5(0.0044-0.0540)\right]\nonumber\\
&=59.44\ {\rm J/cm^3},\\
W_{\rm loss}&=P\Delta\,q=30\times0.9759=29.28\ {\rm J/cm^3}.
\end{align}
The efficiency is $59.44/(59.44+29.28)=67.0\,\%$. A simulated population with this spread also returned 59.44 J/cm$^3$. The recoverable energy falls by 3\,\% of its sharp-loop value, mainly because grains with high switching fields are not reached at 3.5 MV/cm. Those grains still store background energy, but they add no jump energy and no loss. The total loss thus falls too, by 2.4\,\%, and because the two fractions are close the efficiency hardly moves. This relies on the equal loop widths assumed here. If the width also varied from grain to grain, the loss would be $P$ times the cycling fraction times the mean width of the cycling grains, and the efficiency could change more. The spread also changes the trend found in part (c), which holds for the sharp loop only. With $\sigma=0.5$ MV/cm and the upper limit $\beta$ adjusted to the peak field, the same formulas give an efficiency of 83\,\% at $E_m=1.5$ MV/cm and 65\,\% at 2.0 MV/cm. It passes through a minimum of about 62\,\% between 2.3 and 2.6 MV/cm and then rises to 67\,\% at 3.5 MV/cm.

\subsection*{(f) What a real film adds}

The parameters are round values in the rough regime of antiferroelectric zirconia films about 10 nm thick. A jump of 30 $\mu$C/cm$^2$ on top of the background is generous for such films. With 20 $\mu$C/cm$^2$ and all else fixed, the formulas give $W_{\rm rec}=16.27+30.00=46.27$ J/cm$^3$ and $\eta=46.27/66.27=69.8\,\%$. Real loops are slanted instead of vertical. In the equal-width model of part (e), a spread of 0.5 MV/cm costs about 1.8 J/cm$^3$ for a jump of 30 $\mu$C/cm$^2$ and about 1.2 J/cm$^3$ for 20 $\mu$C/cm$^2$. The inputs in the estimates below are rough assumed values.

\emph{Breakdown.} For a breakdown field of 4 MV/cm, the peak field is already at 0.875 of the limit. Derating to half the breakdown field would mean 2.0 MV/cm. A film with the sharp loop would then not switch, and would store 5.31 J/cm$^3$, less than a tenth of the ideal value. With the spread of 0.5 MV/cm from part (e), about 16\,\% of the grains would still switch, and the recoverable energy would be 8.8 J/cm$^3$, about a seventh of the ideal value. With the inputs assumed here, this is the largest of the effects considered for a film between metal electrodes.

\emph{Leakage.} Take a constant leakage current density of $10^{-4}$ A/cm$^2$ and a triangular cycle with legs of 0.5 ms. The mean field on a leg is $E_m/2$, so each leg loses
\begin{equation}
10^{-4}\times1.75\times10^6\times5\times10^{-4}=0.0875\ {\rm J/cm^3}.
\end{equation}
The charging leg adds this to the supply and the discharging leg subtracts it from the return, which gives $\eta=67.0\,\%$. Leakage would match the hysteresis loss at 0.017 A/cm$^2$. At a given current the leakage loss grows in proportion to the cycle time, so it matters more when the charge is held for long.

\emph{Heating.} If the loss of one cycle stayed in the film, a heat capacity of 2.7 J/(cm$^3$\,K) would give a rise of $30/2.7=11.1$ K. With a thermal conductivity of 0.015 W/(cm\,K), however, heat diffuses through 10 nm in a time of order
\begin{equation}
\frac{(10^{-6})^2\times2.7}{0.015}\ {\rm s}=0.18\ {\rm ns}.
\end{equation}
The thermal resistance of the interfaces is comparable to that of so thin a film. For values of order $10^{-8}$ m$^2$K/W the time stays below about 1 ns. In a millisecond cycle the heat therefore passes into the electrodes as it is produced, and the working temperature depends on the cycling rate and on how well they and the substrate are cooled.

\emph{Temperature of use.} The switching fields depend on temperature. If both rise by 0.1 MV/cm, $W_{\rm rec}$ grows by $30\times0.1=3.0$ J/cm$^3$, the loss is unchanged, and $\eta$ becomes 68.2\,\%. The actual shift has to be measured for the film in question.

\emph{An oxide layer in series.} In a gate stack on silicon, a thin SiO$_2$ layer usually lies under the film. Without charge at the interface, $D$ is continuous, and at the peak the oxide would have to carry
\begin{equation}
E_{\rm ox}=\frac{D_m}{3.9\,\varepsilon_0}=\frac{39.30}{3.9\times0.08854}=114\ {\rm MV/cm}.
\end{equation}
This is about ten times what SiO$_2$ withstands. The background displacement alone is already too much: just below $E_F$, before any jump, the oxide would carry $30\times2.5/3.9=19$ MV/cm. To hold the oxide near 10 to 12 MV/cm at the peak, charge injected or trapped at the interface would have to supply about 35 $\mu$C/cm$^2$, some nine tenths of $D_m$ and more than the whole jump $P$. Without such charge the loop cannot be driven in this stack. The 61 J/cm$^3$ and 67\,\% are values for the ideal loop in a capacitor with metal electrodes, before the other corrections above.

\section*{Computed values}
\begin{verbatim}
INPUTS
jump P = 30.0 uC/cm2
upward jump field E_F = 2.5 MV/cm
downward jump field E_B = 1.5 MV/cm
peak field E_m = 3.5 MV/cm
background relative permittivity = 30
vacuum permittivity = 0.08854 (uC/cm2)/(MV/cm)
background permittivity = 2.6563 (uC/cm2)/(MV/cm)
ENERGIES
background energy = 16.27 J/cm3
jump energy returned P*E_B = 45.00 J/cm3
jump energy supplied P*E_F = 75.00 J/cm3
recoverable W_rec = 61.27 J/cm3
supplied W_in = 91.27 J/cm3
loss W_loss = 30.00 J/cm3
efficiency = 67.1 %
W_rec converted = 17.0 Wh/L
W_rec per area, 10 nm = 61.3 uJ/cm2
simulated cycle: W_rec = 61.28, W_in = 91.25 J/cm3
peak displacement = 39.30 uC/cm2
wrong triangle D_m*E_m/2 = 68.77 J/cm3
vacuum part of energy = 0.54 J/cm3
DISCHARGE INTO A RESISTOR
thickness = 10 nm, area = 1e-04 cm2
load = 1000 ohm
plateau voltage = 1.50 V
plateau time: formula 2.000, run 2.000 us
heat in load per film volume = 61.27 J/cm3
energy delivered = 6.13 nJ
NEGLECTED EFFECTS (rough assumed inputs)
breakdown field assumed = 4.0 MV/cm
peak field / breakdown field = 0.875
energy at derated 2.0 MV/cm = 5.31 J/cm3
leakage assumed = 1e-04 A/cm2, leg = 0.5 ms
leakage loss per leg = 0.0875 J/cm3
efficiency with leakage = 67.0 %
leakage equal to hysteresis loss = 0.017 A/cm2
narrow spread 0.15 MV/cm: W_rec = 61.27 J/cm3
broad spread assumed = 0.5 MV/cm
fraction of grains cycling = 0.9759
broad spread: W_rec = 59.44 J/cm3
broad spread: simulated W_rec = 59.44 J/cm3
broad spread: loss = 29.28 J/cm3
broad spread: efficiency = 67.0 %
heat capacity assumed = 2.7 J/(cm3 K)
thermal conductivity assumed = 0.015 W/(cm K)
adiabatic heating per cycle = 11.1 K
heat diffusion time through film = 0.18 ns
both fields up 0.1 MV/cm: W_rec change = 3.0 J/cm3
both fields up: efficiency = 68.2 %
SiO2 relative permittivity = 3.9
field demanded in series SiO2 = 114 MV/cm
\end{verbatim}
